# Numerical viscosity in a monotone Lax-Friedrichs scheme for nonconvex etching: a numerical check

```python
"""
Result under test: for the etching equation h_t + H(h_x) = 0 the explicit
Lax-Friedrichs step
  h_new = h - dt*( H((pm+pp)/2) - A/2*(pp-pm) )
is monotone on surfaces with slopes in [a,b] exactly when
  A >= max |H'(p)| on [a,b]   and   A*dt/dx <= 1.
h: height (nm), pm/pp: left/right one-sided slopes, A: viscosity speed (nm/s),
H(p) = R0*q**f*exp(-S*(q-1)), q = sqrt(1+p*p): vertical etch rate (nm/s)
under a normal ion beam, R0: rate of flat ground, f and S: yield parameters.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(7)

# Rough typical values for argon milling of MgB2
cell_a, cell_c = 0.309, 0.352             # nm
current = 0.5                             # mA/cm2
energy = 500.0                            # eV
yield0 = 0.5                              # atoms per ion
f, S = 1.9, 0.8
a, b = 0.0, 2.5                           # slope range
T = 600.0                                 # s
atom_volume = np.sqrt(3) / 2 * cell_a**2 * cell_c / 3       # nm3
ion_flux = current * 1e-3 / charge * 1e-14                  # ions/(nm2 s)
R0 = ion_flux * yield0 * atom_volume                        # nm/s


def H(p):
    q = np.sqrt(1 + p * p)
    return R0 * q**f * np.exp(-S * (q - 1))


def dH(p):
    q = np.sqrt(1 + p * p)
    return H(p) * (f / q - S) * p / q


def d2H(p):
    q = np.sqrt(1 + p * p)
    g = f / q - S
    return H(p) * (g * g * p * p / q**2 + g / q**3 - f * p * p / q**4)


def step(left, mid, right, dx, dt, A):
    pm, pp = (mid - left) / dx, (right - mid) / dx
    return mid - dt * (H((pm + pp) / 2) - A / 2 * (pp - pm))


def angle(p):
    return np.degrees(np.arctan(p))


# Steepest point of H: root of H'' against a scan of differences of H
p_star = brentq(d2H, 0.3, 1.6)
A_need = abs(dH(p_star))
A_end = max(abs(dH(a)), abs(dH(b)))
scan = np.linspace(a, b, 20001)
secants = np.diff(H(scan)) / np.diff(scan)
i_max = np.argmax(abs(secants))
assert abs(abs(secants[i_max]) / A_need - 1) < 1e-6
assert abs((scan[i_max] + scan[i_max + 1]) / 2 - p_star) < 1e-3
assert A_end < A_need
p_peak = np.sqrt((f / S)**2 - 1)
assert abs(scan[np.argmax(H(scan))] - p_peak) < 2e-4

# Coefficients of the step by central differences of the step itself
dx, dt, A = 1.0, 0.6 / A_need, 0.8 * A_need
pm, pp = rng.uniform(a, b, (2, 500))
nodes = [-pm * dx, np.zeros(500), pp * dx]
slope_H = dH((pm + pp) / 2)
lam = dt / dx
formula = [lam * (A + slope_H) / 2, np.full(500, 1 - lam * A),
           lam * (A - slope_H) / 2]
for i in range(3):
    up, down = list(nodes), list(nodes)
    up[i], down[i] = nodes[i] + 1e-5, nodes[i] - 1e-5
    numeric = (step(*up, dx, dt, A) - step(*down, dx, dt, A)) / 2e-5
    assert np.max(abs(numeric - formula[i])) < 1e-7

# Smallest order-preserving viscosity found by bisection on bumped planes
planes = np.linspace(a + 1e-3, b - 1e-3, 5001)


def bumps_keep_order(A):
    bump = 1e-4
    base = step(-planes, 0 * planes, planes, 1.0, dt, A)
    right = step(-planes, 0 * planes, planes + bump, 1.0, dt, A)
    left = step(-planes + bump, 0 * planes, planes, 1.0, dt, A)
    return min((right - base).min(), (left - base).min()) >= 0


low, high = 0.0, 1.6 * A_need
assert bumps_keep_order(high) and not bumps_keep_order(low)
for _ in range(45):
    middle = (low + high) / 2
    if bumps_keep_order(middle):
        high = middle
    else:
        low = middle
A_found = high
assert abs(A_found / A_need - 1) < 1e-5

# Example time step: planes stay linearly stable even with A_end
lam_run = 0.8 * A_end / A_need**2          # s/nm

# Ordered pairs of random rough surfaces that touch from above
s1, s2 = rng.uniform(a, b, (2, 4000, 40))
lower = np.pad(np.cumsum(s1, axis=1), ((0, 0), (1, 0)))
upper = np.pad(np.cumsum(s2, axis=1), ((0, 0), (1, 0)))
upper = upper + np.max(lower - upper, axis=1, keepdims=True)


def worst_gap(A, lam):
    new = [step(h[:, :-2], h[:, 1:-1], h[:, 2:], 1.0, lam, A)
           for h in (lower, upper)]
    return np.min(new[1] - new[0], axis=1), new[0]


for lam in (1 / A_need, lam_run):
    gap, advanced = worst_gap(A_need, lam)
    assert gap.min() > -1e-10
    new_slopes = np.diff(advanced, axis=1)
    assert new_slopes.min() > a - 1e-10 and new_slopes.max() < b + 1e-10
gap, _ = worst_gap(A_end, lam_run)
broken = np.mean(gap < -1e-10)
assert broken > 0
gap_cfl, _ = worst_gap(A_need, 1.3 / A_need)
assert gap_cfl.min() < -1e-6

# Fourier stability criterion against a direct scan of wave numbers
k = np.linspace(0.01, np.pi, 1500)


def growth(visc, adv):
    return np.max(abs((visc + adv) / 2 * np.exp(-1j * k) + 1 - visc
                      + (visc - adv) / 2 * np.exp(1j * k)))


for visc, adv in rng.uniform(0, 1.3, (600, 2)):
    if min(abs(visc - adv**2), abs(visc - 1)) > 2e-3:
        stable = adv**2 <= visc <= 1
        assert (growth(visc, adv) <= 1 + 1e-10) == stable
growth_end = max(growth(lam_run * A_end, lam_run * dH(p))
                 for p in np.linspace(a, b, 301))
assert growth_end <= 1 + 1e-10

# Leading error of one step against the exact smooth solution
wave, amp, dx, x = 2 * np.pi / 100, 0.4 * 100 / (2 * np.pi), 0.02, 20.0
dt = 0.5 * dx / A_need


def h0(x):
    return x + amp * np.sin(wave * x)


def h0_slope(x):
    return 1 + amp * wave * np.cos(wave * x)


foot_x = brentq(lambda y: y + dt * dH(h0_slope(y)) - x, x - 1, x + 1,
                xtol=1e-14)
p_char = h0_slope(foot_x)
exact = h0(foot_x) + dt * (p_char * dH(p_char) - H(p_char))
error = step(h0(x - dx), h0(x), h0(x + dx), dx, dt, A_need) - exact
curvature = -amp * wave**2 * np.sin(wave * x)
D_measured = error / (dt * curvature)
D_formula = dx / 2 * (A_need - dt / dx * dH(h0_slope(x))**2)
assert abs(D_measured / D_formula - 1) < 0.01


# Corners: scheme against the extremum over planes
def simulate(p_left, p_right, dx, A):
    x = np.arange(-round(250 / dx), round(250 / dx) + 1) * dx
    h = np.where(x < 0, p_left * x, p_right * x)
    steps = int(np.ceil(T / (lam_run * dx)))
    dt = T / steps
    smin, smax = a, b
    for n in range(steps):
        new = np.empty_like(h)
        new[1:-1] = step(h[:-2], h[1:-1], h[2:], dx, dt, A)
        new[0] = h[0] - dt * H((h[1] - h[0]) / dx)
        new[-1] = h[-1] - dt * H((h[-1] - h[-2]) / dx)
        h = new
        s = np.diff(h) / dx
        smin, smax = min(smin, s.min()), max(smax, s.max())
    near = abs(x) <= 80
    p = np.linspace(a, b, 3001)
    fan = x[near][:, None] * p - T * H(p)
    ref = fan.max(axis=1) if p_right > p_left else fan.min(axis=1)
    return np.max(abs(h[near] - ref)), smin, smax, x, s


grids = (2.0, 0.5, 0.125)
corners = {"foot": (a, b), "shoulder": (b, a)}
runs = {}
for name, (pl, pr) in corners.items():
    for kind, A in (("full", A_need), ("end", A_end)):
        runs[name, kind] = [simulate(pl, pr, dx, A) for dx in grids]
    full = runs[name, "full"]
    assert full[0][0] > full[1][0] > full[2][0]
    assert full[0][0] / full[2][0] > 4      # at least order one half
    for r in full:
        assert r[1] > a - 1e-9 and r[2] < b + 1e-9
assert runs["foot", "end"][2][1] < a - 0.01

# First-step slope at the foot with undersized viscosity
mid = (a + b) / 2
secant = (H(mid) - H(a)) / (mid - a)
first = a + lam_run * (H(a) - H(mid) + A_end * (b - a) / 2)
new_left = step(-2 * a, -a, 0.0, 1.0, lam_run, A_end)
new_mid = step(-a, 0.0, b, 1.0, lam_run, A_end)
assert abs((new_mid - new_left) - first) < 1e-12
assert A_end < secant and first < a
at_secant = (step(-a, 0.0, b, 1.0, lam_run, secant)
             - step(-2 * a, -a, 0.0, 1.0, lam_run, secant))
assert abs(at_secant - a) < 1e-12

# Slope jumps from tangents, compared with the simulated surfaces
p_facet = brentq(lambda p: dH(p) * (p - a) - H(p) + H(a), p_star, b)
p_foot = brentq(lambda p: dH(p) * (b - p) - H(b) + H(p), a, p_star)
x_facet, x_foot = T * dH(p_facet), T * dH(p_foot)
_, _, _, x, s = runs["shoulder", "full"][2]
centres = (x[1:] + x[:-1]) / 2
sim_facet = centres[np.where(s > p_facet / 2)[0][-1]]
_, _, _, x, s = runs["foot", "full"][2]
sim_foot = centres[np.where(s > (p_foot + b) / 2)[0][0]]
# the jump is smeared over several cells of 0.125 nm
assert abs(sim_facet - x_facet) < 1.5 and abs(sim_foot - x_foot) < 1.5

# Neglected: redeposition on the wall from a wide floor, full sticking
theta = np.arctan(b)
view = (1 - np.cos(theta)) / 2
view_num = quad(lambda u: u * np.sin(theta)**2 / 2
                / (1 + u * u + 2 * u * np.cos(theta))**1.5, 0, np.inf)[0]
assert abs(view_num - view) < 1e-7
redep_wall = R0 * view * np.sqrt(1 + b * b)
H_redep = H(scan) - R0 * (np.sqrt(1 + scan**2) - 1) / 2
slopes_redep = np.diff(H_redep) / np.diff(scan)
i_redep = np.argmax(abs(slopes_redep))
A_redep = abs(slopes_redep[i_redep])

# Neglected: beam divergence, Gaussian tilt in the plane of the profile,
# cut off at 3 sigma
sigma = 5.0                                # degrees
tilts = np.linspace(-3, 3, 121)
weights = np.exp(-tilts**2 / 2)
weights /= weights.sum()
H_div = np.zeros_like(scan)
for tilt, w in zip(np.radians(sigma) * tilts, weights):
    local = np.arctan(scan) - tilt
    H_div += w * H(np.tan(local)) * np.cos(local) / np.cos(np.arctan(scan))
A_div = np.max(abs(np.diff(H_div) / np.diff(scan)))
cascade = 1.5                              # nm, rough cascade size

print(f"MgB2 cell a, c: {cell_a}, {cell_c} nm")
print(f"volume per atom: {atom_volume:.5f} nm3")
print(f"current density: {current} mA/cm2; ion energy: {energy:.0f} eV")
print(f"ion flux: {ion_flux:.3f} ions/(nm2 s); yield: {yield0} atoms/ion")
print(f"yield parameters f, S: {f}, {S}")
print(f"flat etch rate R0: {R0:.4f} nm/s = {60*R0:.2f} nm/min")
print(f"time: {T:.0f} s; flat depth: {R0*T:.2f} nm")
print(f"slope range: {a} to {b}; wall angle: {angle(b):.2f} deg")
print(f"yield peak: slope {p_peak:.4f}, angle {angle(p_peak):.2f} deg")
print(f"peak rate / R0: {H(p_peak)/R0:.4f}; wall rate / R0: {H(b)/R0:.4f}")
print(f"inflection: slope {p_star:.4f}, angle {angle(p_star):.2f} deg")
print(f"H' at end slopes: {dH(a):.5f}, {dH(b):.5f} nm/s")
print(f"required viscosity A_need: {A_need:.5f} nm/s")
print(f"A_need / R0: {A_need/R0:.4f}")
print(f"threshold found by bisection: {A_found:.5f} nm/s")
print(f"end-slope viscosity A_end: {A_end:.5f} nm/s")
print(f"A_need / A_end: {A_need/A_end:.3f}")
print(f"largest monotone dt/dx with A_need: {1/A_need:.3f} s/nm")
print(f"upper limit of dt/dx in corner runs: {lam_run:.3f} s/nm")
print(f"A dt/dx for A_need, A_end: {lam_run*A_need:.4f}, {lam_run*A_end:.4f}")
print(f"(A_need dt/dx)^2: {(lam_run*A_need)**2:.4f}")
print(f"largest Fourier growth factor with A_end: {growth_end:.8f}")
print(f"random pairs losing order with A_end: {100*broken:.1f} percent")
print(f"foot secant slope of H: {secant:.5f} nm/s")
print(f"foot slope after one step with A_end: {first:.4f}")
print(f"diffusion test, measured: {D_measured:.4e} nm2/s")
print(f"diffusion test, formula: {D_formula:.4e} nm2/s")
for name in corners:
    for kind in ("full", "end"):
        r = runs[name, kind]
        label = "A_need" if kind == "full" else "A_end"
        errs = ", ".join(f"{q[0]:.4f}" for q in r)
        print(f"{name}, {label}: max height error at dx=2, 0.5, 0.125 nm:"
              f" {errs} nm")
        print(f"{name}, {label}: slope extremes over run, dx=0.125 nm:"
              f" {r[2][1]:.4f}, {r[2][2]:.4f}")
print(f"shoulder fan edge: slope {p_facet:.4f}, {angle(p_facet):.2f} deg")
print(f"fan edge position, tangent / run: {x_facet:.2f} / {sim_facet:.2f} nm")
print(f"foot jump from slope {p_foot:.4f} ({angle(p_foot):.2f} deg) to {b}")
print(f"foot jump position, tangent / run: {x_foot:.2f} / {sim_foot:.2f} nm")
print(f"wall-to-floor view factor: {view:.4f}")
print(f"redeposition / wall etch rate: {redep_wall/H(b):.3f}")
print(f"required viscosity with redeposition: {A_redep:.5f} nm/s")
print(f"slope where that maximum lies: {scan[i_redep]:.3f}")
print(f"required viscosity, {sigma:.0f} deg divergence: {A_div:.5f} nm/s")
print(f"cascade size: {cascade} nm; R0 x size: {R0*cascade:.4f} nm2/s")
print(f"numerical diffusion bound A_need dx/2, dx=0.125 nm:"
      f" {A_need*0.125/2:.5f} nm2/s")
print(f"beam heat load: {current*1e-3*energy:.3f} W/cm2")
print("finished without a failed check")
```

Output:

```
MgB2 cell a, c: 0.309, 0.352 nm
volume per atom: 0.00970 nm3
current density: 0.5 mA/cm2; ion energy: 500 eV
ion flux: 31.208 ions/(nm2 s); yield: 0.5 atoms/ion
yield parameters f, S: 1.9, 0.8
flat etch rate R0: 0.1514 nm/s = 9.08 nm/min
time: 600 s; flat depth: 90.83 nm
slope range: 0.0 to 2.5; wall angle: 68.20 deg
yield peak: slope 2.1542, angle 65.10 deg
peak rate / R0: 1.7220; wall rate / R0: 1.6953
inflection: slope 0.8498, angle 40.36 deg
H' at end slopes: 0.00000, -0.02249 nm/s
required viscosity A_need: 0.08291 nm/s
A_need / R0: 0.5476
threshold found by bisection: 0.08291 nm/s
end-slope viscosity A_end: 0.02249 nm/s
A_need / A_end: 3.687
largest monotone dt/dx with A_need: 12.061 s/nm
upper limit of dt/dx in corner runs: 2.617 s/nm
A dt/dx for A_need, A_end: 0.2170, 0.0588
(A_need dt/dx)^2: 0.0471
largest Fourier growth factor with A_end: 0.99999941
random pairs losing order with A_end: 21.6 percent
foot secant slope of H: 0.06199 nm/s
foot slope after one step with A_end: -0.1292
diffusion test, measured: 4.8066e-04 nm2/s
diffusion test, formula: 4.8069e-04 nm2/s
foot, A_need: max height error at dx=2, 0.5, 0.125 nm: 3.4745, 1.2674, 0.4347 nm
foot, A_need: slope extremes over run, dx=0.125 nm: 0.0000, 2.5000
foot, A_end: max height error at dx=2, 0.5, 0.125 nm: 6.1934, 6.2167, 6.2229 nm
foot, A_end: slope extremes over run, dx=0.125 nm: -0.3496, 2.5000
shoulder, A_need: max height error at dx=2, 0.5, 0.125 nm: 5.1919, 1.9592, 0.6932 nm
shoulder, A_need: slope extremes over run, dx=0.125 nm: 0.0000, 2.5000
shoulder, A_end: max height error at dx=2, 0.5, 0.125 nm: 1.1465, 1.9006, 2.0790 nm
shoulder, A_end: slope extremes over run, dx=0.125 nm: 0.0000, 2.5000
shoulder fan edge: slope 1.3548, 53.57 deg
fan edge position, tangent / run: 37.37 / 37.94 nm
foot jump from slope 0.2858 (15.95 deg) to 2.5
foot jump position, tangent / run: 26.74 / 27.06 nm
wall-to-floor view factor: 0.3143
redeposition / wall etch rate: 0.499
required viscosity with redeposition: 0.09276 nm/s
slope where that maximum lies: 2.500
required viscosity, 5 deg divergence: 0.08028 nm/s
cascade size: 1.5 nm; R0 x size: 0.2271 nm2/s
numerical diffusion bound A_need dx/2, dx=0.125 nm: 0.00518 nm2/s
beam heat load: 0.250 W/cm2
finished without a failed check
```
